# Zero-point energy and the thermal dissociation of Si-H and Si-D

## Problem

A silicon dangling bond at a Si/SiO2 interface is passivated by hydrogen or by deuterium. The bond stretch has the wavenumber $\nu_H=2100\ \mathrm{cm^{-1}}$ for Si-H and $\nu_D=1510\ \mathrm{cm^{-1}}$ for Si-D. The bond breaks thermally at $T=673$ K. At the saddle point of the potential surface the stretch has ceased to be a vibration: it has become the unbound motion along which the atom leaves.

(a) Derive the dissociation rate constant from transition-state theory, with a quantum harmonic stretch in the well.

(b) Find the ratio $k_H/k_D$ and the part of it that is due to zero-point energy.

(c) Find the high-temperature limit of the ratio. Should the zero-point factor be multiplied by a ratio of attempt frequencies?

(d) The barrier for Si-H, counted from its zero-point level, is 2.8 eV. Find both rate constants, both lifetimes, and the temperature at which Si-D breaks as fast as Si-H does at 673 K.

(e) Estimate how anharmonicity, tunnelling, the bending modes and a spread of barriers change the answer.

## Solution

### Assumptions and conventions

Both isotopes move on the same Born-Oppenheimer surface, since the electronic energy does not depend on the nuclear mass. The bonds are in thermal equilibrium in the well. An atom that crosses the saddle outward does not return, and for now it crosses classically. All modes other than the stretch multiply both rates by the same factor, which therefore cancels in the ratio; it is set to 1 when absolute rates are needed.

The height $V$ of the saddle is measured from the bottom of the well, so it is the same for H and D. The vibrational quantum is $hc\nu$, and

$$u=\frac{hc\nu}{k_BT}$$

is its size in thermal units.

The two wavenumbers should belong to one potential. For a harmonic bond with force constant $f$ and effective mass $m$, the angular frequency is $\sqrt{f/m}$, so $\nu\propto m^{-1/2}$. For an isolated Si-H or Si-D pair, $m$ is the reduced mass, and its ratio D/H is 1.9315. This predicts $2100/\sqrt{1.9315}=1511\ \mathrm{cm^{-1}}$ for Si-D, in agreement with the given 1510.

### (a) The rate constant

Let $x$ be the coordinate along which the bond breaks and $p$ its momentum. At equilibrium, the probability of finding the system in the phase-space cell $dx\,dp$ at the saddle is

$$\frac{1}{Q}\,\frac{dx\,dp}{h}\,\exp\!\left[-\frac{V+p^2/2m}{k_BT}\right],$$

where $Q$ is the partition function of the well, with energies counted from its bottom. Almost all the population sits in the well because $V\gg k_BT$, so $Q$ is the correct normalization.

Systems with momentum $p>0$ that cross the saddle within a time $dt$ lie in a strip of width $dx=(p/m)\,dt$. Dividing by $dt$ and integrating over outward momenta gives

$$k=\frac{e^{-V/k_BT}}{Q}\,\frac1h\int_0^\infty\frac pm\,e^{-p^2/2mk_BT}\,dp .$$

Substitute $w=p^2/2m$, for which $dw=(p/m)\,dp$:

$$\frac1h\int_0^\infty e^{-w/k_BT}\,dw=\frac{k_BT}{h}.$$

The mass has dropped out. A heavier atom crosses more slowly, but it has a wider thermal range of momenta, and the two effects cancel. At 673 K the flux factor is $1.402\times10^{13}\ \mathrm{s^{-1}}$ for both isotopes.

The well has the levels $hc\nu(n+\tfrac12)$. Its partition function is a geometric series:

$$Q=\sum_{n=0}^\infty e^{-u(n+1/2)}=\frac{e^{-u/2}}{1-e^{-u}}=\frac{1}{e^{u/2}-e^{-u/2}}=\frac{1}{2\sinh(u/2)} .$$

Hence

$$k=\frac{k_BT}{h}\,2\sinh\frac u2\;e^{-V/k_BT}.$$

Writing $2\sinh(u/2)=e^{u/2}(1-e^{-u})$ and using $u/2=\tfrac12hc\nu/k_BT$, we obtain

$$k=\frac{k_BT}{h}\,(1-e^{-u})\,\exp\!\left[-\frac{V-\tfrac12hc\nu}{k_BT}\right].$$

The zero-point energy lifts the bound state towards the saddle and lowers the effective barrier to $V-\tfrac12hc\nu$. No zero-point energy of the stretch is added at the saddle, because the stretch is no longer bound there.

### (b) The isotope ratio

The factors $k_BT/h$ and $e^{-V/k_BT}$ are common to both isotopes, so

$$\frac{k_H}{k_D}=\frac{\sinh(u_H/2)}{\sinh(u_D/2)}
=\underbrace{e^{(u_H-u_D)/2}}_{\text{zero-point energy}}\;\underbrace{\frac{1-e^{-u_H}}{1-e^{-u_D}}}_{\text{excited levels}} .$$

At 673 K the thermal energy is $k_BT/hc=467.8\ \mathrm{cm^{-1}}$, which gives $u_H=4.489$ and $u_D=3.228$. The zero-point energies are 1050 and 755 cm$^{-1}$. They differ by 295 cm$^{-1}$, or 36.6 meV, and

$$e^{(u_H-u_D)/2}=e^{295/467.8}=1.88 .$$

The second factor is

$$\frac{1-e^{-4.489}}{1-e^{-3.228}}=\frac{0.989}{0.960}=1.03,$$

and the full harmonic ratio is 1.93. Zero-point energy alone thus makes Si-H dissociate 1.9 times faster than Si-D, and the excited levels do not change this figure at two digits.

The small second factor also favours H. Deuterium has the closer level spacing, so its well holds more thermally accessible states. This raises $Q$ and lowers the rate.

As a check that does not use the sinh formula, the Schrödinger equation was solved on a grid for one harmonic potential and two masses. The Boltzmann sums over the resulting levels, combined with a numerical integral for the saddle flux, give the same ratio, 1.934.

### (c) High temperature, and the attempt frequency

For $u\ll1$, $\sinh(u/2)\approx u/2$, and the rate becomes

$$k\approx\frac{k_BT}{h}\,\frac{hc\nu}{k_BT}\,e^{-V/k_BT}=c\nu\,e^{-V/k_BT}.$$

This is the classical rate: an attempt frequency $c\nu$ times a Boltzmann factor with the full barrier $V$. The ratio tends to

$$\frac{k_H}{k_D}\to\frac{\nu_H}{\nu_D}=1.39,$$

and not to 1. The lighter atom still oscillates faster, even when zero-point energy no longer matters.

For $u\gg1$, $1-e^{-u}\to1$. The prefactor is then $k_BT/h$, the same for both isotopes, and the zero-point exponential carries the whole ratio. The classical attempt frequency and the zero-point shift are therefore two limits of the single function $2\sinh(u/2)$. Multiplying them together counts the stretch twice. It would give $1.88\times1.39=2.61$, which is 35% above the correct 1.93.

The temperature decides how good the zero-point factor is by itself:

| $T$ (K) | zero-point factor | full harmonic ratio |
|---|---|---|
| 400 | 2.89 | 2.90 |
| 673 | 1.88 | 1.93 |
| 1000 | 1.53 | 1.64 |

At 1000 K the zero-point factor is 7% below the full ratio. If the temperature rose further it would tend to 1, while the full ratio would tend to 1.39.

### (d) Rates, lifetimes and equivalent temperature

The barriers counted from the zero-point levels are

$$E_H=2.800\ \mathrm{eV},\qquad E_D=E_H+\tfrac12hc(\nu_H-\nu_D)=2.8366\ \mathrm{eV}.$$

With $k_BT=57.99$ meV,

$$k_H=(1.402\times10^{13}\ \mathrm{s^{-1}})(0.989)\,e^{-2.8/0.05799}=1.5\times10^{-8}\ \mathrm{s^{-1}},$$

and $k_D=k_H/1.934=7.7\times10^{-9}\ \mathrm{s^{-1}}$. The mean lifetimes $1/k$ are about 780 days for Si-H and 1500 days for Si-D.

These absolute values are fragile. A barrier lower by 0.1 eV would multiply both rates by $e^{0.1/0.058}\approx5.6$. The ratio does not change, because $V$ cancels in it. The modes whose factor was set to 1 matter too: if the two bends described in part (e) soften to half their wavenumbers at the saddle while $V$ stays the same, $k_H$ rises by a factor of about 4.5.

To find the temperature at which Si-D reaches the rate $k_H(673\ \mathrm K)$, take the logarithm of the rate,

$$\ln k_D=\ln\frac{k_BT}{h}+\ln(1-e^{-u_D})-\frac{E_D}{k_BT},$$

and differentiate with respect to $\ln T$, using $du_D/d\ln T=-u_D$:

$$\frac{d\ln k_D}{d\ln T}=1-\frac{u_D}{e^{u_D}-1}+\frac{E_D}{k_BT}\approx1-0.13+48.9=49.8 .$$

The rate must rise by the factor 1.934, so to first order

$$\Delta T\approx\frac{673\ \mathrm K\times\ln1.934}{49.8}=8.9\ \mathrm K .$$

Solving the equation numerically gives 9.0 K, that is, 682 K. For this barrier, replacing H by D is worth about 9 K of thermal margin.

### (e) What the simple model leaves out

**Anharmonicity.** A Morse well has the levels $w(n+\tfrac12)-x(n+\tfrac12)^2$ in cm$^{-1}$. The observed fundamental is the difference of the two lowest levels, $\nu=w-2x$. The zero-point energy is

$$\frac w2-\frac x4=\frac{\nu+2x}{2}-\frac x4=\frac\nu2+\frac{3x}{4},$$

so half the fundamental underestimates it. For one potential and two masses, $w\propto m^{-1/2}$ and $x\propto m^{-1}$. Take $x_H=35\ \mathrm{cm^{-1}}$ as a round value and keep both fundamentals. Then $w_H=2170\ \mathrm{cm^{-1}}$, and the mass ratio $r$ must satisfy $1510=2170/\sqrt r-70/r$. This gives $r=1.971$ and $x_D=35/1.971=17.8\ \mathrm{cm^{-1}}$. Here $r$ is a fitted effective mass ratio, 2% above the value 1.9315 of the isolated pair. With the pair value, the same Morse curve would put the Si-D fundamental at $2170/\sqrt{1.9315}-70/1.9315=1525\ \mathrm{cm^{-1}}$. The agreement to about 1 cm$^{-1}$ found above for the harmonic pair is therefore partly accidental.

The zero-point energies rise to 1076 and 768 cm$^{-1}$, and the ratio, with excited levels included, rises from 1.93 to 1.99. With the pair mass ratio and the Si-D fundamental at 1525 cm$^{-1}$, the Morse ratio is 1.95 and the harmonic formula gives 1.90. The anharmonic increase is thus about 3% in both cases, while the ratio itself depends on the Si-D wavenumber adopted. The Morse depth, 4.17 eV, is not the barrier of part (d). The Morse curve serves here to describe the lower part of the well, where the thermal population lies.

**Tunnelling.** Let the top of the barrier be an inverted parabola with imaginary wavenumber $\nu^\ddagger$, and let $u^\ddagger=hc\nu^\ddagger/k_BT$. At an energy $yk_BT$ relative to the top, the known transmission of this barrier is $1/(1+e^{-2\pi y/u^\ddagger})$. Classically it would be a step from 0 to 1 at $y=0$, and the thermal average $\int_0^\infty e^{-y}dy$ would be 1. The quantum average is the correction factor

$$\kappa=\int_{-\infty}^{\infty}\frac{e^{-y}\,dy}{1+e^{-2\pi y/u^\ddagger}} .$$

Put $z=e^{-2\pi y/u^\ddagger}$ and $s=u^\ddagger/2\pi$. Then $e^{-y}=z^s$ and $dy=-s\,dz/z$, so

$$\kappa=s\int_0^\infty\frac{z^{s-1}}{1+z}\,dz=\frac{\pi s}{\sin\pi s}=\frac{u^\ddagger/2}{\sin(u^\ddagger/2)},$$

where the standard integral requires $0<s<1$, that is, $u^\ddagger<2\pi$. At lower temperatures the parabola is no longer an adequate model, because tunnelling far below the top dominates.

With an assumed $\nu^\ddagger=1000\ \mathrm{cm^{-1}}$ for H, and 719 cm$^{-1}$ for D by mass scaling, $\kappa$ is 1.219 and 1.106. Tunnelling then multiplies the ratio by 1.10. The formula also assumes that the potential falls many $k_BT$ below the top on the product side. Bond breaking is strongly endothermic and the reverse barrier may be small, which cuts off tunnelling: for an Eckart barrier of the same curvature the factor is still 1.10 with a reverse barrier of 0.5 eV, but 1.07 with 0.1 eV and 1.04 with 0.05 eV.

**Bending modes.** Each bond has two bends, with rough wavenumbers of 630 cm$^{-1}$ for H and 460 cm$^{-1}$ for D. Suppose they survive at the saddle with wavenumbers multiplied by $s_b$. Each bend contributes to $k$ its partition function at the saddle divided by that in the well, $\sinh(u/2)/\sinh(s_bu/2)$. With $u_H$ and $u_D$ now referring to the bends, the two modes change the isotope ratio by

$$\left[\frac{\sinh(u_H/2)}{\sinh(u_D/2)}\;\frac{\sinh(s_bu_D/2)}{\sinh(s_bu_H/2)}\right]^2 .$$

This is 1.05 if the bends soften to half and 0.92 if they stiffen by half. In the limit of very soft bends, $s_b\to0$, the second fraction tends to $u_D/u_H$ and the factor is 1.07.

Zero-point energy by itself would suggest $e^{(630-460)/467.8}=1.44$ for vanishing bends. It overstates the effect because a soft bend at the saddle is still a degree of freedom with a partition function, and that function is larger for D. This contributes $(460/630)^2=0.53$ to the ratio, while the excited levels in the well contribute 1.40. The product $1.44\times1.40\times0.53$ is again 1.07. The stretch differs from the bends in this respect: at the saddle it leaves behind the mass-independent flux $k_BT/h$.

**Combined size.** Stiffer bends alone give $1.934\times0.921=1.78$. Anharmonicity, tunnelling and free bends together give $1.989\times1.103\times1.071=2.35$. These figures show the sensitivity to the chosen parameters; they are not strict bounds.

**Spread of barriers.** At a disordered interface the barriers differ from bond to bond. Let a bond have its barrier shifted by $\delta$, with the same Gaussian distribution for H and D. The fraction of bonds lost after time $t$ is

$$F(t)=\left\langle1-\exp\!\left(-kt\,e^{-\delta/k_BT}\right)\right\rangle .$$

While the exponent is small for all bonds that matter, $F\approx kt\,\langle e^{-\delta/k_BT}\rangle$. The average is common to both isotopes, so the initial loss rates keep the ratio 1.93.

Later the ratio of losses falls. After $t=1/k_H$ without any spread it is

$$\frac{1-e^{-1}}{1-e^{-1/1.934}}=\frac{0.632}{0.404}=1.57 .$$

With a standard deviation of 0.08 eV it is 1.31. The weakest bonds are then nearly all broken for both isotopes and contribute almost equally to both losses. A ratio of lost bonds after a long anneal is therefore not a ratio of rate constants.

### Relation to real interfaces

The stretches are typical of Si-H and Si-D bonds on silicon. The barrier of 2.8 eV and the spread of 0.08 eV are rough values for passivated interface defects, and 673 K is in the usual range of hydrogen anneals. Four assumptions deserve particular care. First, real interfaces have a spread of barriers, which in this example lowers the ratio of bonds lost after $1/k_H$ from 1.57 to 1.31. Second, released hydrogen can be recaptured, and in a hydrogen ambient passivation competes with dissociation; the net loss then depends on rates not treated here. Third, the stretch was taken as the reaction coordinate by assumption. If the bond breaks along a bend instead, with the stretch surviving at the saddle and the other bend unchanged, the same formulas give a ratio of 1.42 for an unchanged stretch and 1.79 for a stretch softened to half. Fourth, equilibrium in the well requires that energy reach the bond faster than it is lost over the saddle. The first excited level of the Si-H stretch on silicon surfaces lives of the order of a nanosecond; a harmonic ladder climbed one quantum at a time with that lifetime would supply only about $10^{-3}$ of the transition-state rate. The result therefore presumes much faster energy exchange at high excitation, through coupling to the bends and the lattice, which is not treated here. Under hot-carrier stress the bond is not in thermal equilibrium, so the result does not apply. The range found above holds for 673 K with the stretch as reaction coordinate, and should not be compared with the gains in device lifetime reported for deuterium under such stress, which is usually applied near room temperature. At 300 K the formula of part (a), with the same barrier, gives a rate constant below $10^{-33}\ \mathrm{s^{-1}}$, so thermal dissociation of these bonds is negligible there and bond breaking under stress needs a different mechanism. The computed values are collected in the numerical output.

## Computed results

```
Stretch Si-H, Si-D: 2100, 1510 cm^-1
Temperature: 673 K
kB T: 467.8 cm^-1 = 57.99 meV
Si-D stretch from pair reduced masses: 1511 cm^-1
Pair reduced-mass ratio D/H: 1.9315
Mass ratio implied by the two stretches: 1.9341
u_H, u_D: 4.489, 3.228
Zero-point energies, grid: 1050.00, 755.00 cm^-1
Zero-point difference: 295.0 cm^-1 = 36.58 meV
Saddle flux kB T/h, H and D: 1.4023e+13, 1.4023e+13 s^-1
Zero-point ratio k_H/k_D: 1.879
Excited-level factor: 1.0296
Full harmonic ratio, formula: 1.934
Full harmonic ratio, grid: 1.934
High-temperature limit nu_H/nu_D: 1.391
Wrong ratio, stretch counted twice: 2.613
At 400 K, zero-point and full ratio: 2.890, 2.901
At 1000 K, zero-point and full ratio: 1.529, 1.641
Barriers with zero-point energy, H, D: 2.8000, 2.8366 eV
Barrier from well bottom: 2.9302 eV
Rate constants H, D: 1.493e-08, 7.718e-09 s^-1
Lifetimes 1/k H, D: 775, 1500 days
Si-D matches the Si-H rate at: 682.0 K (rise 9.0 K)
Morse anharmonicity x_H, x_D: 35.0, 17.8 cm^-1
Morse well depth: 4.17 eV
Morse mass ratio D/H: 1.971
Morse zero-point energies: 1076.2, 768.3 cm^-1
Morse ratio k_H/k_D: 1.989 (factor 1.028)
Imaginary wavenumbers H, D: 1000, 719 cm^-1
Tunnelling factors H, D: 1.219, 1.106
Tunnelling change of the ratio: factor 1.103
Bends Si-H, Si-D: 630, 460 cm^-1, two of each
Bends halved at saddle: factor 1.053
Bends free at saddle: factor 1.071
Bends stiffened by half: factor 0.921
Free bends by zero-point energy only: factor 1.438
Rough range of the ratio: 1.78 to 2.35
Barrier spread (standard deviation): 0.08 eV
Initial loss-rate ratio with spread: 1.934
Bonds-lost ratio after time 1/k_H, no spread: 1.566
Bonds-lost ratio after time 1/k_H, spread: 1.313
```
